# Midpoint gain and the unity-gain supply of a subthreshold CMOS inverter

A logic signal passes through a long row of CMOS inverters. Each stage inverts the signal and should also repair it: an input that has drifted towards the middle of the voltage range should leave closer to one of the supply rails. Now the supply voltage is lowered until both transistors work far below threshold, where the current is small and, unlike well above threshold, depends exponentially on the gate voltage. At what supply does the repair stop?

A small deviation from the middle grows along the row if the inverter's voltage gain there exceeds one in magnitude, and shrinks if it is smaller. The task is therefore to find that gain as a function of the supply $V_{DD}$. The natural voltage scale is $V_T=kT/q$, with $k$ Boltzmann's constant, $T$ the temperature and $q>0$ the elementary charge.

## 1. One transistor

Take an n-channel device with its body tied to its source. Electrons pass from source to drain over a long, flat barrier. Let $U(x)$ be the electron energy divided by $kT$, $c(x)$ the electron density and $D$ the diffusion constant. For Boltzmann carriers the Einstein relation holds, and the particle flux is

$$J=-D\left(\frac{dc}{dx}+c\,\frac{dU}{dx}\right)=-D\,e^{-U}\frac{d}{dx}\left(c\,e^{U}\right).$$

The second form follows from the product rule. In steady state $J$ does not depend on $x$. Multiplying by $e^{U}$ and integrating from source to drain gives

$$J\int e^{U}dx=D\left[(c\,e^{U})_S-(c\,e^{U})_D\right].$$

Both contacts have the same density $c_0$. Set $U=0$ in the source. A positive drain voltage lowers the electron energy, so $U=-V_{DS}/V_T$ in the drain. The barrier top, at height $B$ in units of $kT$, dominates the integral on the left, which is about $L\,e^{B}$ for channel length $L$. Hence

$$J=\frac{Dc_0}{L}\,e^{-B}\left(1-e^{-V_{DS}/V_T}\right).$$

The first term in the bracket is the flow from source to drain, and the second is the flow back from the drain.

The gate lowers the barrier. If the oxide capacitance is $C_{ox}$ and the depletion capacitance is $C_d$, and the mobile charge is negligible, a gate step $dV_{GS}$ moves the surface potential by $d\psi$ with $C_{ox}(dV_{GS}-d\psi)=C_d\,d\psi$. Thus $d\psi=dV_{GS}/n$, with slope factor $n=1+C_d/C_{ox}$, taken as constant. Collecting the prefactors into $I_0$, the saturated current at $V_{GS}=0$, we have

$$I=I_0\,e^{V_{GS}/(nV_T)}\left(1-e^{-V_{DS}/V_T}\right).$$

"Ideal" will mean $n=1$, a barrier that the drain does not influence, Boltzmann carriers and no leakage.

**Limits.** For $V_{DS}\gg V_T$ the back flow vanishes and the current saturates. For $V_{DS}\ll V_T$ the bracket becomes $V_{DS}/V_T$ and the device is a resistor set by the gate.

**Numerical check.** The drift-diffusion equation was solved on a grid for a barrier with narrow but finite junctions. The drain factor agreed with $1-e^{-V_{DS}/V_T}$ to within 0.7% of its value. Lowering the barrier by $kT$ raised the current by a factor 2.714 on the grid, against $e\approx2.718$. The last digit depends on the grid: the exact integral $\int e^{U}dx$ for the same barrier gives 2.713. Some difference is expected, because replacing the integral by $L\,e^{B}$ ignores the junctions and the short contact regions beside them.

## 2. The ideal inverter at its midpoint

The n-channel source is at 0, the p-channel source is at $V_{DD}$, and the two drains meet at the output. For the p-channel device all voltages are measured downward from $V_{DD}$. With equal strengths and $n=1$,

$$I_n=I_0\,e^{V_{in}/V_T}\left(1-e^{-V_{out}/V_T}\right),$$

$$I_p=I_0\,e^{(V_{DD}-V_{in})/V_T}\left(1-e^{-(V_{DD}-V_{out})/V_T}\right).$$

The next stage is a gate and draws no steady current, so the output settles where $I_n=I_p$. At $V_{in}=V_{DD}/2$ the two exponential prefactors are equal, and $V_{out}=V_{DD}/2$ balances the currents. It is the sole solution, since $I_n$ rises and $I_p$ falls with $V_{out}$.

Let

$$a=\frac{V_{DD}}{2V_T}.$$

For the n-channel device at the midpoint, the transconductance and the output conductance are

$$g_m=\frac{\partial I_n}{\partial V_{in}}=\frac{I_n}{V_T}=\frac{I_0(e^a-1)}{V_T},$$

$$g_{ds}=\frac{\partial I_n}{\partial V_{out}}=\frac{I_0}{V_T}\,e^{(V_{in}-V_{out})/V_T}=\frac{I_0}{V_T}.$$

To differentiate the p-channel current, multiply out its bracket:

$$I_p=I_0\left[e^{(V_{DD}-V_{in})/V_T}-e^{(V_{out}-V_{in})/V_T}\right].$$

Both terms carry $e^{-V_{in}/V_T}$, so $\partial I_p/\partial V_{in}=-I_p/V_T=-g_m$. Only the second term contains $V_{out}$, so $\partial I_p/\partial V_{out}=-g_{ds}$ at the midpoint. Keeping $I_n=I_p$ during a small change requires

$$g_m\,dV_{in}+g_{ds}\,dV_{out}=-g_m\,dV_{in}-g_{ds}\,dV_{out}.$$

Moving everything to one side gives $2g_m\,dV_{in}+2g_{ds}\,dV_{out}=0$, and the midpoint gain is

$$A=\frac{dV_{out}}{dV_{in}}=-\frac{g_m}{g_{ds}}=-\left(e^{V_{DD}/(2V_T)}-1\right).$$

The minus sign is the inversion. Unity gain means $e^a-1=1$, so $a=\ln2$ and

$$V_{DD}=2\ln2\,\frac{kT}{q}.$$

The factor 2 appears because each transistor has half of the supply across it. The $\ln2$ has a direct meaning. The forward flow in each device is $F=I_0e^a$ and the back flow is $R=I_0$. The gate controls the net current $F-R$, while the output voltage controls $R$. The gain magnitude is $(F-R)/R$, which reaches one when the forward flow is twice the back flow.

**Limits.** For $V_{DD}\ll V_T$, $|A|\approx V_{DD}/(2V_T)$: the transistors are nearly resistors and the gain vanishes. For $V_{DD}\gg V_T$, $|A|\approx e^{V_{DD}/(2V_T)}$. This growth continues only while the ideal law holds; section 3 gives one effect that stops it.

**Numbers.** At $T=300$ K, $V_T=25.852$ mV, and the unity-gain supply is $2\times0.6931\times25.852=35.84$ mV. Now choose $V_{DD}=100$ mV and $I_0=1$ pA as round model parameters. Then

$$a=\frac{100}{2\times25.852}=1.934,\qquad e^a=6.918.$$

The midpoint current is $1\ \text{pA}\times(6.918-1)=5.918$ pA. Dividing by $V_T$ gives $g_m=228.9$ pS, while $g_{ds}=1\ \text{pA}/25.852\ \text{mV}=38.68$ pS. The gain magnitude is $228.9/38.68=5.918$. It has the same digits as the current in picoamperes because $I_{mid}=I_0|A|$ and $I_0$ is 1 pA. The gain itself does not depend on $I_0$.

## 3. Less than ideal control of the barrier

**Slope factor.** For $n\neq1$, the gate exponent at the midpoint is $a/n$, while the drain exponent is still $a$. The conductances become

$$g_m=\frac{I_0}{nV_T}\,e^{a/n}(1-e^{-a}),\qquad g_{ds}=\frac{I_0}{V_T}\,e^{a/n}e^{-a}.$$

The factor $e^{a/n}$ cancels in the ratio, and multiplying numerator and denominator by $e^a$ leaves

$$|A|=\frac{e^a-1}{n}.$$

Setting this to one gives $e^a=1+n$, or

$$V_{DD}=2V_T\ln(1+n).$$

For $n=1$ this returns $2\ln2\,V_T$. For $n=1.3$ at 300 K it gives 43.06 mV. A weaker gate needs a larger supply, but the increase is only logarithmic in $n$.

**Drain influence.** In a short channel the drain also lowers the barrier. Model this, for $n=1$, by an extra factor $e^{\lambda V_{DS}/V_T}$ with a constant $0<\lambda<1$. At the midpoint,

$$\frac{\partial\ln I_n}{\partial V_{in}}=\frac1{V_T},\qquad \frac{\partial\ln I_n}{\partial V_{out}}=\frac1{V_T}\left(\lambda+\frac{1}{e^a-1}\right),$$

because the derivative of $\ln(1-e^{-V_{out}/V_T})$ is $e^{-a}/[V_T(1-e^{-a})]$. The two devices are still mirror images, so the gain magnitude is the ratio of these derivatives:

$$|A|=\frac{1}{\lambda+1/(e^a-1)}.$$

At large supply it saturates at $1/\lambda$ instead of growing without bound. Unity gain requires $1/(e^a-1)=1-\lambda$, hence $V_{DD}=2V_T\ln[1+1/(1-\lambda)]$, which is above the ideal value and returns to it for $\lambda\to0$. This case is derived here but is not part of the numerical checks. From here on $\lambda=0$.

## 4. Is another bias point steeper?

The midpoint result alone does not exclude unity gain elsewhere on the transfer curve. Write

$$V_{in}=\frac{V_{DD}}2+uV_T,\qquad V_{out}=\frac{V_{DD}}2+vV_T,\qquad |v|<a.$$

Current balance, after cancelling $I_0e^{a/n}$, is

$$e^{u/n}(1-e^{-a-v})=e^{-u/n}(1-e^{-a+v}).$$

Collecting the input on the left and taking the logarithm,

$$\frac{2u}{n}=\ln(1-e^{v-a})-\ln(1-e^{-v-a}).$$

Differentiate with respect to $v$:

$$\frac{du}{dv}=-\frac n2\left[\frac{e^{v-a}}{1-e^{v-a}}+\frac{e^{-v-a}}{1-e^{-v-a}}\right].$$

Each fraction is a geometric series, $z/(1-z)=\sum_{m\ge1}z^m$, which converges because $|v|<a$. Adding the two series term by term,

$$\left|\frac{du}{dv}\right|=n\sum_{m=1}^{\infty}e^{-ma}\cosh(mv).$$

Every term is smallest at $v=0$ and increases with $|v|$. The gain magnitude is the inverse of this sum, so it is largest at the midpoint and falls steadily on both sides. At $v=0$ the sum is $n/(e^a-1)$, in agreement with section 3. Below $V_{DD}=2V_T\ln(1+n)$ no point on the curve reaches unity gain.

The curve can also be written explicitly. With $w=e^v$ and $r=e^{2u/n}$, the balance reads $r(1-e^{-a}/w)=1-e^{-a}w$. Multiplying by $we^a$ and collecting terms gives

$$w^2+e^a(r-1)w-r=0.$$

Substitute $w=\sqrt r\,y$ and divide by $r$. Since $\sqrt r-1/\sqrt r=2\sinh(u/n)$,

$$y^2+2Sy-1=0,\qquad S=e^a\sinh(u/n).$$

As $y$ must be positive, $y=\sqrt{S^2+1}-S=e^{-\operatorname{arsinh}S}$. From $v=\ln\sqrt r+\ln y$,

$$v=\frac un-\operatorname{arsinh}\!\left(e^a\sinh\frac un\right).$$

**Limit.** For small $u$ both hyperbolic functions are linear and $v\approx(1-e^a)u/n$, the midpoint gain again.

**Numerical check.** The current balance was solved directly for $n=1$, 1.3 and 1.8 and for supplies from 0.8 to 6 $V_T$. The midpoint slope agreed with the formula to better than one part in a million, the outputs followed the explicit curve, and the steepest of the sampled points was the midpoint in each case. A search for the supply with unit slope gave $1.386294\,V_T$ for $n=1$, equal to $2\ln2$ in all printed digits.

## 5. From one inverter to a long row

Return to $n=1$. Each inverter reverses the sign of the deviation. If its size at one input is $s$ in units of $V_T$, its size at the next is

$$h(s)=-v(s)=\operatorname{arsinh}(e^a\sinh s)-s.$$

A signal that repeats with alternating sign satisfies $h(s)=s$. Then $\operatorname{arsinh}(e^a\sinh s)=2s$, and taking the hyperbolic sine of both sides,

$$e^a\sinh s=\sinh 2s=2\sinh s\cosh s.$$

Either $s=0$, or

$$\cosh s_*=\frac{e^a}{2}.$$

A nonzero $s_*$ exists if and only if $e^a>2$, which is the unity-gain condition. It lies between the rails, because $\cosh a=(e^a+e^{-a})/2>e^a/2$ and therefore $s_*<a$.

It remains to see where a given deviation goes. By section 4, $h$ increases with $s$, while its slope decreases from the initial value $h'(0)=e^a-1$.

- If $e^a\le2$, the slope is below one for every $s>0$, so $h(s)<s$. The sizes decrease, and their limit must satisfy $h(s)=s$. The only candidate is zero, so the signal is lost.
- If $e^a>2$, then $h(s)>s$ near zero, and this persists up to the crossing at $s_*$. Since $h$ is increasing, $s<s_*$ also implies $h(s)<s_*$. The sizes grow without overshooting and converge to $s_*$. A deviation larger than $s_*$ shrinks towards it, because the falling slope keeps $h(s)<s$ there.

**Limit just above threshold.** Let $V_{DD}=2V_T\ln2\,(1+\epsilon)$ with small $\epsilon>0$. Then $e^a/2=2^\epsilon\approx1+\epsilon\ln2$, while $\cosh s_*\approx1+s_*^2/2$. Thus $s_*\approx\sqrt{2\epsilon\ln2}$. The two logic levels separate continuously from the midpoint, so unity gain marks the onset of restoration and not a supply with well-separated levels.

**Limit of large supply.** Put $X=e^a/2$. Then $s_*=\ln(X+\sqrt{X^2-1})\approx\ln(2X)-1/(4X^2)=a-e^{-2a}$. The levels miss the rails by about $V_Te^{-V_{DD}/V_T}$.

**Numbers.** Start with a deviation of 1 mV at 300 K. The sign alternates along the row:

| Inverters passed | At 100 mV supply (mV) | At 30 mV supply (mV) |
|---|---:|---:|
| 0 | 1.000 | 1.000 |
| 1 | −5.839 | −0.785 |
| 2 | 26.117 | 0.617 |
| 3 | −46.417 | −0.485 |
| 4 | 49.293 | 0.381 |

At 100 mV the first step is slightly less than the midpoint gain of 5.918 would give, because the slope falls away from the midpoint. The restored deviation is

$$25.852\ \text{mV}\times\operatorname{arcosh}(6.918/2)=49.44\ \text{mV},$$

so the logic levels are 0.56 and 99.44 mV. The large-supply estimate of the distance to the rail is $25.852/6.918^2=0.54$ mV, about 3% below the full value. At 30 mV the midpoint gain is 0.786, and each stage removes a little over a fifth of the signal.

The threshold was also tested from both sides with 600 inverters. At a supply 2% above it the deviation settled at the level given by $\cosh s_*=e^a/2$; at 2% below it the deviation died out.

## 6. Unequal transistors

Let the strengths be $I_{0n}$ and $I_{0p}$, with ratio $K=I_{0n}/I_{0p}$. The balance of section 4 becomes

$$K\,e^{2u/n}=\frac{1-e^{v-a}}{1-e^{-v-a}}.$$

Since $K=e^{\ln K}$, the left side is $e^{2u'/n}$ with $u'=u+(n/2)\ln K$. Mismatch therefore shifts the transfer curve along the input axis by $-(nV_T/2)\ln K$ and leaves its shape alone. The largest gain on the full curve is unchanged and still occurs at $V_{out}=V_{DD}/2$. If $(n/2)|\ln K|>a$, however, the input required for it lies outside the supply range, and an input between the rails does not reach it.

A row of identical inverters nevertheless suffers. Small signals now move about the point where $V_{in}=V_{out}$. For $K\ne1$ this is no longer the steepest point: $v=0$ requires $u=-(n/2)\ln K$, which is not zero. The gain magnitude at the working point is therefore below the maximum, and growth of a small deviation needs a supply above $2V_T\ln(1+n)$. For $K\to1$ the shift vanishes and the symmetric result returns.

## 7. Cooling, and where the result stops

In the ideal model the unity-gain supply is proportional to temperature. From 35.84 mV at 300 K it falls to $35.84\times77/300=9.20$ mV at 77 K. This second value is a property of the model, not a prediction for a particular cold transistor.

The derivation used Boltzmann statistics twice: in the exponential response to the gate and in the ratio $e^{-V_{DS}/V_T}$ of back flow to forward flow. Degenerate contacts alone do not spoil this: while the barrier top lies many $kT$ above the Fermi level, only the exponential tail of the Fermi distribution passes over it. In deep cooling, however, states in the band tails can carry current, and electrons can tunnel through the barrier instead of passing over it. The current then need not change by a factor $e$ for each $kT$ of barrier height.

One partial description, suited to a gate that is weakened capacitively (by interface traps, for instance) and not to band tails or tunnelling, keeps the drain factor but lets the gate response stop sharpening, $I\propto e^{V_{GS}/V_s}$ with $V_s>V_T$. This is the earlier problem with $n=V_s/V_T$, so

$$V_{DD}=2V_T\ln\left(1+\frac{V_s}{V_T}\right).$$

For $V_s\to V_T$ the ideal result returns. If $V_s$ stays fixed while $T$ falls, the required supply decreases more slowly than in proportion to $T$. The formula is no better than the retained drain factor, which band tails and tunnelling also alter. Suppose the weight of the conducting states, or the transmission, falls off below the barrier top as $e^{E/(qV_s)}$ with $V_s>V_T$. The flow from a contact with Fermi level $E_F$ is then $\int e^{E/(qV_s)}f(E-E_F)\,dE\propto e^{E_F/(qV_s)}$, where $f$ is the Fermi function. The drain factor becomes $1-e^{-V_{DS}/V_s}$, so $V_s$ replaces $V_T$ everywhere in section 2 and unity gain needs $V_{DD}=2\ln2\,V_s$. For fixed $V_s$ this supply does not fall with further cooling. With $V_s=3$ mV as a model value it is 4.16 mV, while the formula above gives 1.57 mV at 4 K.

Finally, the calculation concerns average currents in steady state. It gives no switching speed and includes no noise. Since the restored levels merge at the threshold, a circuit that must keep its levels apart against disturbances needs a supply above $2\ln2\,kT/q$. The computed values behind the examples are collected in the numerical output.

## Computed results

```
largest error of drain law vs drift-diffusion: 5.8e-03
current ratio for barrier lowered by kT: 2.714
largest relative error of gain formula: 7.1e-07
unity-gain supply, n=1, numerical: 1.386294 kT/q
2 ln 2: 1.386294
unity-gain supply, n=1.3, numerical: 1.665818 kT/q
temperature: 300 K
thermal voltage kT/q: 25.852 mV
unity-gain supply, n=1, 300 K: 35.84 mV
unity-gain supply, n=1.3, 300 K: 43.06 mV
unity-gain supply, n=1, 77 K: 9.20 mV
I0: 1.0 pA
example supply: 100 mV
a = V_DD/(2 V_T): 1.9341
exp(a): 6.9177
midpoint current: 5.918 pA
g_m per transistor: 228.91 pS
g_ds per transistor: 38.68 pS
midpoint gain magnitude at 100 mV: 5.918
restored deviation at 100 mV: 49.442 mV
restored low output: 0.558 mV
restored high output: 99.442 mV
lower supply: 30 mV
midpoint gain magnitude at 30 mV: 0.786
stage 0 deviation: 1.000 mV at 100 mV, 1.000 mV at 30 mV
stage 1 deviation: -5.839 mV at 100 mV, -0.785 mV at 30 mV
stage 2 deviation: 26.117 mV at 100 mV, 0.617 mV at 30 mV
stage 3 deviation: -46.417 mV at 100 mV, -0.485 mV at 30 mV
stage 4 deviation: 49.293 mV at 100 mV, 0.381 mV at 30 mV
```
